# Optimal two-point extrapolation of the diffusion Monte Carlo time-step error: verification in Python

```python
# Result under test: if E(tau) = E0 + kappa*tau for tau <= tau_max and a run of effort T_i
# (walker-steps) has variance C/(tau_i*T_i), the extrapolated E0 has least variance
# 9C/(tau_max*T) for tau2 = tau_max, tau1 = tau2/4, T1:T2 = 8:1, among all designs.
# Model DMC: 1D oscillator in reduced units (hbar = m = omega = 1), psi = exp(-a y^2/2),
# Euler drift-diffusion without accept/reject, weight G = exp(-tau((EL+EL')/2 - ET)),
# copies floor(G+uniform). V(tau) = variance times walker-steps; claim tau*V -> C =
# <u'^2> + <|EL-E0| u^2> over f ~ psi*phi0, u = 1 - <phi0|psi> phi0/psi.
# x = tau1/tau2, s = sqrt(x), W target walkers, R replicas, lam = tau^2 coefficient of E.
import numpy as np, sympy as sp
from scipy import constants as sc
from scipy.linalg import lu_factor, lu_solve
from scipy.optimize import minimize, minimize_scalar, linprog
from scipy.integrate import quad

# ---------- symbolic optimum ----------
s, t = sp.symbols('s t', positive=True)
w1, w2 = sp.symbols('w1 w2')
sol = sp.solve([w1 + w2 - 1, w1*s**2 + w2], [w1, w2])
var_sym = sol[w1]**2/(s**2*t) + sol[w2]**2/(1 - t)
t_best = 1/(1 + s**3)
assert sp.simplify(sp.diff(var_sym, t).subs(t, t_best)) == 0
F = 1/(s*(1 - s)) - 1
assert sp.simplify(var_sym.subs(t, t_best) - F**2) == 0
roots = [r for r in sp.solve(sp.numer(sp.together(sp.diff(F, s))), s) if 0 < r < 1]
assert roots == [sp.Rational(1, 2)]
opt = {s: sp.Rational(1, 2), t: sp.Rational(8, 9)}
assert var_sym.subs(opt) == 9 and sp.hessian(var_sym, (s, t)).subs(opt).is_positive_definite

# ---------- weighted least squares, linear program, random designs ----------
def wls_var(taus, variances):
    X = np.column_stack([np.ones(len(taus)), taus])
    return np.linalg.inv(X.T @ (X/np.asarray(variances)[:, None]))[0, 0]
def design(x, frac, t2=1.0, p=1.0):
    return wls_var([x*t2, t2], [(x*t2)**-p/frac, t2**-p/(1 - frac)])
tight = dict(ftol=1e-15, gtol=1e-9)
res = minimize(lambda z: np.log(design(*z)), [0.6, 0.5, 0.4], method='L-BFGS-B',
               bounds=[(0.01, 0.95), (0.01, 0.99), (0.05, 1)], options=tight)
x_num, frac_num, t2_num = res.x
ratio_num, var_num = frac_num/(1 - frac_num), np.exp(res.fun)
assert abs(x_num - 0.25) < 1e-3 and abs(ratio_num - 8) < 0.05
assert abs(t2_num - 1) < 1e-6 and abs(var_num - 9) < 1e-4
res0 = minimize(lambda z: np.log(design(z[0], z[1], 1.0, 0.0)), [0.5, 0.5], method='L-BFGS-B',
                bounds=[(0.01, 0.95), (0.01, 0.999)], options=tight)
assert abs(res0.x[0] - 0.01) < 1e-6 and abs(np.exp(res0.fun)/(1.01/0.99)**2 - 1) < 1e-4
xs = np.arange(4, 401)/400.0
A = np.vstack([np.ones_like(xs), xs])
lp = linprog(np.tile(xs**-0.5, 2), A_eq=np.hstack([A, -A]), b_eq=[1, 0], method='highs')
w_lp = lp.x[:xs.size] - lp.x[xs.size:]
supp = np.abs(w_lp) > 1e-6
assert abs(lp.fun - 3) < 1e-6 and np.allclose(xs[supp], [0.25, 1.0])
assert np.allclose(w_lp[supp], [4/3, -1/3], atol=1e-6)
ss = np.linspace(0, 1, 100001)
assert np.max(np.abs(3*ss - 4*ss**3)) <= 1 + 1e-12
rng = np.random.default_rng(20240611)
best_random = np.inf
for _ in range(3000):
    n = rng.integers(3, 7)
    tt = rng.uniform(0.02, 1, n); tt[0] = 1.0
    best_random = min(best_random, wls_var(tt, 1/(tt*(rng.dirichlet(np.ones(n)) + 1e-12))))
assert best_random > 9
def best_split(fun):
    r = minimize_scalar(fun, bounds=(0.01, 0.999), method='bounded', options=dict(xatol=1e-10))
    return r.x, r.fun
pen = {x: best_split(lambda fr: design(x, fr)) for x in (0.5, 0.1)}
for x, (fr, v) in pen.items():
    assert abs(v/float(F.subs(s, sp.sqrt(x)))**2 - 1) < 1e-7 and abs(fr/(1 - fr)*x**1.5 - 1) < 1e-4
var_equal_model = design(0.25, 0.5)

# ---------- oscillator DMC: kernel on a grid against closed forms ----------
a = 0.7
EL = lambda y: a/2 + (1 - a*a)*y*y/2
E_closed = lambda th: a/2 + (1 - a*a)/(2*a - a*a*th + np.sqrt(4 - 4*a*th + th*th))
As, th = sp.symbols('A th', positive=True)
Es = As/2 + (1 - As**2)/(2*As - As**2*th + sp.sqrt(4 - 4*As*th + th**2))
assert sp.simplify(Es.subs(th, 0) - sp.Rational(1, 2)) == 0
assert sp.simplify(sp.diff(Es, th).subs(th, 0) - As*(1 - As)/4) == 0
assert sp.simplify(sp.diff(Es, th, 2).subs(th, 0)/2 - (1 - As**2)*(2*As - 1)/16) == 0
kappa, lam = a*(1 - a)/4, (1 - a*a)*(2*a - 1)/16
y = np.linspace(-6, 6, 401); dy = y[1] - y[0]; el = EL(y); I = np.eye(y.size)
def grid(tau):
    T = np.exp(-(y[None, :] - (1 - a*tau)*y[:, None])**2/(2*tau))*dy/np.sqrt(2*np.pi*tau)
    G = np.exp(-tau*(el[None, :] + el[:, None])/2)
    lu = lu_factor(I - T*G); f = np.exp(-y*y)
    for _ in range(60):
        f = lu_solve(lu, f, trans=1); f /= f.sum()
    eig = (f @ (T*G)).sum(); G = G/eig; K = T*G
    E = f @ el
    g = np.linalg.solve(I - K + np.outer(np.ones(y.size), f), el - E)
    fr = G - np.floor(G)
    V = f @ ((T*(G*G + fr*(1 - fr))) @ g**2 - (K @ g)**2)
    return E, -np.log(eig)/tau, V
phi0 = lambda z: np.pi**-0.25*np.exp(-z*z/2)
psi = lambda z: np.exp(-a*z*z/2)
S = 2*quad(lambda z: phi0(z)*psi(z), 0, 12)[0]
u = lambda z: 1 - S*phi0(z)/psi(z)
du = lambda z: S*(1 - a)*z*phi0(z)/psi(z)
C_move = 2*quad(lambda z: phi0(z)*psi(z)/S*du(z)**2, 0, 12)[0]
C_branch = 2*quad(lambda z: phi0(z)*psi(z)/S*abs(EL(z) - 0.5)*u(z)**2, 0, 12,
                  points=[(1 + a)**-0.5])[0]
C = C_move + C_branch
tab = {tau: grid(tau) for tau in (0.0125, 0.025, 0.05, 0.1, 0.2)}
for tau, (E, Eg, V) in tab.items():
    assert abs(E - E_closed(tau)) < 1e-9
    assert abs(tau*V/C - 1) < 3*tau          # correction is first order in tau
C_extrap = 2*0.0125*tab[0.0125][2] - 0.025*tab[0.025][2]
assert abs(C_extrap/C - 1) < 5e-3
tau1, tau2 = 0.05, 0.2
bias = (4*tab[tau1][0] - tab[tau2][0])/3 - 0.5
assert abs(bias/(-lam*tau1*tau2) - 1) < 0.05  # cubic term is about one per cent
def true_optimum(t2):
    V2 = tab[t2][2]
    def inner(x):
        V1 = grid(x*t2)[2]
        return best_split(lambda fr: wls_var([x*t2, t2], [V1/fr, V2/(1 - fr)]))
    r = minimize_scalar(lambda x: inner(x)[1], bounds=(0.1, 0.6), method='bounded',
                        options=dict(xatol=1e-4))
    fr, v = inner(r.x)
    return r.x, fr/(1 - fr), v*t2/C
topt = {t2: true_optimum(t2) for t2 in (0.1, 0.2)}
for t2, (x, rt, v) in topt.items():
    assert abs(x - 0.25) < 0.15*t2 and abs(rt/8 - 1) < 0.5*t2 and abs(v/9 - 1) < t2

# ---------- actual branching DMC, R independent replicas ----------
R, W = 400, 40
def dmc(tau, stops):
    pos = rng.normal(0, (2*a)**-0.5, R*W); lab = np.repeat(np.arange(R), W)
    e = EL(pos); n = np.full(R, W); sumE = np.zeros(R); sumN = np.zeros(R); out = {}
    for step in range(-int(round(4/tau)), max(stops)):
        new = pos*(1 - a*tau) + np.sqrt(tau)*rng.standard_normal(pos.size)
        en = EL(new)
        ET = tab[tau][1] - np.log(n/W)
        G = np.exp(-tau*(0.5*(e + en) - ET[lab]))
        idx = np.repeat(np.arange(pos.size), (G + rng.random(pos.size)).astype(np.int64))
        pos, e, lab = new[idx], en[idx], lab[idx]
        n = np.bincount(lab, minlength=R)
        if step >= 0:
            sumE += np.bincount(lab, weights=e, minlength=R); sumN += n
            if step + 1 in stops:
                out[step + 1] = (sumE/sumN, sumN.mean())
    return out
run1, run2 = dmc(tau1, (900, 1600)), dmc(tau2, (200, 900))
tol = 4*np.sqrt(2/(R - 1))                   # four standard errors of a sample variance
for tau, run in ((tau1, run1), (tau2, run2)):
    for N, (Er, Tm) in run.items():
        assert abs(Tm/(N*W) - 1) < 0.05
        assert abs(Er.var(ddof=1)*Tm/tab[tau][2] - 1) < tol
        assert abs(Er.mean() - tab[tau][0]) < C/W + 4*Er.std()/np.sqrt(R)  # C/W: generous allowance for the population bias, which is much smaller
mc = {}
for name, N1, N2 in (('8:1', 1600, 200), ('1:1', 900, 900)):
    ex = (4*run1[N1][0] - run2[N2][0])/3
    pred = wls_var([tau1, tau2], [tab[tau1][2]/run1[N1][1], tab[tau2][2]/run2[N2][1]])
    assert abs(ex.var(ddof=1)/pred - 1) < tol
    assert abs(ex.mean() - 0.5) < C/W + 4*ex.std()/np.sqrt(R)
    mc[name] = (ex, pred)
Ttot = 1800*W
assert abs(mc['8:1'][1]/(9*C/(tau2*Ttot)) - 1) < 3*(8*tau1 + tau2)/9
assert mc['1:1'][0].var() > mc['8:1'][0].var()

# ---------- output in eV and angstrom ----------
hw = 10.0
Ha = sc.physical_constants['Hartree energy in eV'][0]
ell = sc.hbar/np.sqrt(sc.m_e*hw*sc.e)/sc.angstrom
print(f"WLS optimum: tau1/tau2 = {x_num:.4f}, T1/T2 = {ratio_num:.3f}, tau2/tau_max = {t2_num:.4f}")
print(f"WLS least variance = {var_num:.4f} C/(tau_max T)")
print(f"LP support tau/tau_max = {xs[supp][0]:.2f}, {xs[supp][1]:.2f}; weights {w_lp[supp][0]:.4f}, {w_lp[supp][1]:.4f}; F = {lp.fun:.4f}")
print(f"best of 3000 random designs = {best_random:.3f} C/(tau_max T)")
v1, v2 = 1/(x_num*frac_num), 1/(1 - frac_num)
print(f"run variances = {v1:.3f}, {v2:.3f} C/(tau_max T); sigma1/sigma2 = {np.sqrt(v1/v2):.4f}")
print(f"x = 1/4, equal effort: var = {var_equal_model:.3f}, effort penalty {var_equal_model/var_num:.3f}")
for x, (fr, v) in pen.items():
    print(f"x = {x}: T1/T2 = {fr/(1-fr):.3f}, var = {v:.3f}, effort penalty {v/var_num:.3f}")
print(f"hbar*omega = {hw:.1f} eV, a = {a}, oscillator length = {ell:.4f} angstrom")
print(f"rms width of psi^2 = {ell/np.sqrt(2*a):.4f} angstrom, E0 = {hw/2:.4f} eV = {hw/2/Ha:.6f} hartree")
print(f"kappa = {kappa*hw**2:.3f} eV^2, lam = {lam*hw**3:.3f} eV^3")
print(f"C move = {C_move*hw:.5f} eV, C branch = {C_branch*hw:.5f} eV, C = {C*hw:.5f} eV")
print(f"C from grid, extrapolated to tau = 0: {C_extrap*hw:.5f} eV")
for tau, (E, Eg, V) in tab.items():
    print(f"tau = {tau/hw:.5f} 1/eV: E = {E*hw:.6f} eV, V = {V*hw**2:.3f} eV^2, tau V/C = {tau*V/C:.4f}")
print(f"tau1 = {tau1/hw:.4f} 1/eV = {tau1/hw*Ha:.4f} 1/hartree")
print(f"tau2 = {tau2/hw:.4f} 1/eV = {tau2/hw*Ha:.4f} 1/hartree")
print(f"residual bias: grid {bias*hw:.6f} eV, -lam tau1 tau2 = {-lam*tau1*tau2*hw:.6f} eV")
for t2, (x, rt, v) in topt.items():
    print(f"grid-V optimum, tau2 = {t2/hw:.3f} 1/eV: x = {x:.3f}, T1/T2 = {rt:.2f}, var = {v:.2f} C/(tau2 T)")
print(f"replicas R = {R}, walkers W = {W}, T = {Ttot} walker-steps, C/W = {C/W*hw:.5f} eV")
print(f"relative standard error of a replica sigma = {np.sqrt(0.5/(R-1)):.3f}")
for tau, run in ((tau1, run1), (tau2, run2)):
    for N, (Er, Tm) in run.items():
        print(f"DMC tau = {tau/hw:.3f} 1/eV, {N} steps: mean {Er.mean()*hw:.4f} eV, sigma {Er.std(ddof=1)*hw:.4f} eV, grid {np.sqrt(tab[tau][2]/Tm)*hw:.4f} eV")
sig9 = 3*np.sqrt(C/(tau2*Ttot))*hw
print(f"formula sigma = 3 sqrt(C/(tau2 T)) = {sig9:.4f} eV = {sig9/Ha:.6f} hartree")
print(f"formula sigma, equal effort = {np.sqrt(var_equal_model*C/(tau2*Ttot))*hw:.4f} eV")
for name, (ex, pred) in mc.items():
    print(f"DMC {name}: mean E0 {ex.mean()*hw:.4f} +- {ex.std(ddof=1)/np.sqrt(R)*hw:.4f} eV, sigma {ex.std(ddof=1)*hw:.4f} eV, grid {np.sqrt(pred)*hw:.4f} eV")
print(f"DMC variance ratio 1:1 over 8:1 = {mc['1:1'][0].var()/mc['8:1'][0].var():.2f}, grid {mc['1:1'][1]/mc['8:1'][1]:.2f}")
print(f"first replica 8:1: E1 = {run1[1600][0][0]*hw:.4f} eV, E2 = {run2[200][0][0]*hw:.4f} eV, E0 = {mc['8:1'][0][0]*hw:.4f} eV")
print("verified")
```

Output:

```
WLS optimum: tau1/tau2 = 0.2500, T1/T2 = 8.000, tau2/tau_max = 1.0000
WLS least variance = 9.0000 C/(tau_max T)
LP support tau/tau_max = 0.25, 1.00; weights 1.3333, -0.3333; F = 3.0000
best of 3000 random designs = 9.237 C/(tau_max T)
run variances = 4.500, 9.000 C/(tau_max T); sigma1/sigma2 = 0.7071
x = 1/4, equal effort: var = 14.444, effort penalty 1.605
x = 0.5: T1/T2 = 2.828, var = 14.657, effort penalty 1.629
x = 0.1: T1/T2 = 31.623, var = 13.139, effort penalty 1.460
hbar*omega = 10.0 eV, a = 0.7, oscillator length = 0.8729 angstrom
rms width of psi^2 = 0.7378 angstrom, E0 = 5.0000 eV = 0.183747 hartree
kappa = 5.250 eV^2, lam = 12.750 eV^3
C move = 0.39578 eV, C branch = 0.06140 eV, C = 0.45719 eV
C from grid, extrapolated to tau = 0: 0.45713 eV
tau = 0.00125 1/eV: E = 5.006582 eV, V = 367.436 eV^2, tau V/C = 1.0046
tau = 0.00250 1/eV: E = 5.013205 eV, V = 184.584 eV^2, tau V/C = 1.0094
tau = 0.00500 1/eV: E = 5.026569 eV, V = 93.194 eV^2, tau V/C = 1.0192
tau = 0.01000 1/eV: E = 5.053779 eV, V = 47.574 eV^2, tau V/C = 1.0406
tau = 0.02000 1/eV: E = 5.110115 eV, V = 24.938 eV^2, tau V/C = 1.0909
tau1 = 0.0050 1/eV = 0.1361 1/hartree
tau2 = 0.0200 1/eV = 0.5442 1/hartree
residual bias: grid -0.001279 eV, -lam tau1 tau2 = -0.001275 eV
grid-V optimum, tau2 = 0.010 1/eV: x = 0.248, T1/T2 = 7.99, var = 9.11 C/(tau2 T)
grid-V optimum, tau2 = 0.020 1/eV: x = 0.245, T1/T2 = 7.98, var = 9.24 C/(tau2 T)
replicas R = 400, walkers W = 40, T = 72000 walker-steps, C/W = 0.01143 eV
relative standard error of a replica sigma = 0.035
DMC tau = 0.005 1/eV, 900 steps: mean 5.0308 eV, sigma 0.0498 eV, grid 0.0509 eV
DMC tau = 0.005 1/eV, 1600 steps: mean 5.0303 eV, sigma 0.0380 eV, grid 0.0382 eV
DMC tau = 0.020 1/eV, 200 steps: mean 5.1093 eV, sigma 0.0575 eV, grid 0.0558 eV
DMC tau = 0.020 1/eV, 900 steps: mean 5.1111 eV, sigma 0.0281 eV, grid 0.0263 eV
formula sigma = 3 sqrt(C/(tau2 T)) = 0.0535 eV = 0.001964 hartree
formula sigma, equal effort = 0.0677 eV
DMC 8:1: mean E0 5.0040 +- 0.0027 eV, sigma 0.0545 eV, grid 0.0542 eV
DMC 1:1: mean E0 5.0040 +- 0.0034 eV, sigma 0.0671 eV, grid 0.0685 eV
DMC variance ratio 1:1 over 8:1 = 1.52, grid 1.59
first replica 8:1: E1 = 5.0835 eV, E2 = 5.0900 eV, E0 = 5.0814 eV
verified
```
